# Z scaling of n=2 decays and the 2s crossover: verification in Python

```python
"""Leading Z scaling of n=2 -> n=1 decays in H-like and He-like ions.

Result under test (atomic units, alpha = 1/c, nuclear charge Z):
  H-like  E1 2p: (2/3)^8 alpha^3 Z^4     2E1 2s: C alpha^6 Z^6
          M1 2s: alpha^9 Z^10 / 972
  He-like M2 2 3P2: alpha^7 Z^8 / 1215   M1 2 3S1: alpha^9 Z^10 / 1458
          singlet E1 and 2E1: twice the H-like rates
The He-like values leave out electron repulsion, a correction of relative
order 1/Z, and take 2 1P1 as a pure singlet, which needs alpha^2 Z^3 << 1.
The H-like 2s level changes from 2E1 to M1 decay at
  Zc = (972 C / alpha^3)^(1/4).
P, Q are the large and small radial Dirac functions; omega is a photon
energy, k = alpha*omega its wave number.
"""
import numpy as np
from scipy.constants import physical_constants, fine_structure
from scipy.optimize import brentq
from scipy.special import (roots_genlaguerre, eval_genlaguerre, gammaln,
                           spherical_jn)

alpha = fine_structure
c = 1.0 / alpha
per_second = 1.0 / physical_constants["atomic unit of time"][0]


# ---------- Dirac Coulomb states with j = l + 1/2, q = l + 1 ----------
def radial_nodes(power, decay, count=30):
    """Nodes and weights for integrals of r^power exp(-decay r) f(r)."""
    x, w = roots_genlaguerre(count, power)
    return x / decay, w / decay ** (power + 1)


class DiracState:
    """P, Q = r^gamma exp(-lam r) times linear polynomials."""

    def __init__(self, Z, radial_number, q):
        g = np.sqrt(q * q - (alpha * Z) ** 2)
        N = np.sqrt(radial_number ** 2 + 2 * radial_number * g + q * q)
        self.gamma, self.lam = g, Z / N
        self.energy = -self.lam ** 2 / (1 + (radial_number + g) / N)
        E, lam = self.energy, self.lam
        b0 = Z / (c * (g + q))
        matrix = np.array([[-Z, c * (g + 1 + q)], [-c * (g + 1 - q), -Z]])
        rhs = np.array([E + c * lam * b0, (E + 2 * c * c) * b0 - c * lam])
        a1, b1 = np.linalg.solve(matrix, rhs)
        # the remaining power of r must also satisfy the Dirac equation
        assert abs(c * lam * b1 + E * a1) < 1e-9 * Z ** 3
        self.a, self.b = np.array([1.0, a1]), np.array([b0, b1])
        r, w = radial_nodes(2 * g, 2 * lam)
        norm = np.sqrt(np.sum(w * (self.P(r) ** 2 + self.Q(r) ** 2)))
        self.a, self.b = self.a / norm, self.b / norm

    def P(self, r):
        return self.a[0] + self.a[1] * r

    def Q(self, r):
        return self.b[0] + self.b[1] * r


def common_nodes(s, t):
    return radial_nodes(s.gamma + t.gamma, s.lam + t.lam)


# ---------- one-photon rates from the definition, full plane wave ----------
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ct, wt = np.polynomial.legendre.leggauss(16)
phi = 2 * np.pi * np.arange(12) / 12
CT, PH = [v.ravel() for v in np.meshgrid(ct, phi, indexing="ij")]
ST = np.sqrt(1 - CT ** 2)
rhat = np.stack([ST * np.cos(PH), ST * np.sin(PH), CT], axis=1)
solid = np.repeat(wt, 12) * 2 * np.pi / 12
sigma_r = np.einsum("ak,kij->aij", rhat, sigma)


def plane_wave_rates(Z, level):
    """Rates to 1s spin up and 1s spin down from the highest-m substate."""
    ini = DiracState(Z, 1, 1) if level == "2s" else DiracState(Z, 0, 2)
    fin = DiracState(Z, 0, 1)
    omega = ini.energy - fin.energy
    k = omega / c
    r, w = common_nodes(ini, fin)
    PQ, QP = w * fin.P(r) * ini.Q(r), w * fin.Q(r) * ini.P(r)
    if level == "2s":
        harmonic = np.full(len(CT), 1 / np.sqrt(4 * np.pi), dtype=complex)
    else:
        harmonic = -np.sqrt(3 / (8 * np.pi)) * ST * np.exp(1j * PH)
    spinor = np.stack([harmonic, 0 * harmonic], axis=1)
    rates = np.zeros(2)
    for x, wx in zip(*np.polynomial.legendre.leggauss(6)):
        s = np.sqrt(1 - x * x)
        khat = np.array([s, 0, x])
        wave = np.exp(-1j * k * np.outer(r, rhat @ khat))
        for pol in (np.array([x, 0, -s]), np.array([0.0, 1.0, 0.0])):
            se = np.einsum("k,kij->ij", pol, sigma)
            v1 = np.einsum("ij,ajk,ak->ai", se, sigma_r, spinor)
            v2 = np.einsum("aij,jk,ak->ai", sigma_r, se, spinor)
            amp = 1j * ((PQ @ wave) * solid) @ v1
            amp = amp - 1j * ((QP @ wave) * solid) @ v2
            amp = amp / np.sqrt(4 * np.pi)
            rates += omega / c * wx * np.abs(amp) ** 2
    return rates


def dirac_m1(Z):
    """Reduced radial form of the 2s -> 1s M1 rate."""
    ini, fin = DiracState(Z, 1, 1), DiracState(Z, 0, 1)
    omega = ini.energy - fin.energy
    r, w = common_nodes(ini, fin)
    current = fin.P(r) * ini.Q(r) + fin.Q(r) * ini.P(r)
    integral = np.sum(w * spherical_jn(1, omega / c * r) * current)
    return 4 * alpha * omega * integral ** 2


e1_coef = (2 / 3) ** 8 * alpha ** 3
m2_coef = alpha ** 7 / 1215
m1_coef = alpha ** 9 / 972
m1_he_coef = alpha ** 9 / 1458
p_rates = {Z: plane_wave_rates(Z, "2p") for Z in (1, 2)}
s_rates = {Z: plane_wave_rates(Z, "2s") for Z in (1, 2)}
numeric = {
    "E1": ([p_rates[Z].sum() for Z in (1, 2)], e1_coef, 4),
    "M2": ([p_rates[Z][1] for Z in (1, 2)], m2_coef, 8),
    "M1": ([s_rates[Z].sum() for Z in (1, 2)], m1_coef, 10),
    "M1 He-like": ([s_rates[Z][1] for Z in (1, 2)], m1_he_coef, 10),
}
slopes = {}
for name, (values, coefficient, power) in numeric.items():
    # deviations are relativistic, of relative order (alpha Z)^2
    assert abs(values[0] / coefficient - 1) < 5e-4, name
    slopes[name] = np.log2(values[1] / values[0])
    assert abs(slopes[name] - power) < 2e-3, name
assert abs(plane_wave_rates(40, "2s").sum() / dirac_m1(40) - 1) < 1e-7


# ---------- why the M1 rate is so small: radial identity ----------
def m1_moments(Z):
    ini, fin = DiracState(Z, 1, 1), DiracState(Z, 0, 1)
    r, w = common_nodes(ini, fin)
    pq, qp = fin.P(r) * ini.Q(r), fin.Q(r) * ini.P(r)
    qq = np.sum(w * fin.Q(r) * ini.Q(r))
    pp = np.sum(w * fin.P(r) * ini.P(r))
    K, L = np.sum(w * r * (pq + qp)), np.sum(w * r * (pq - qp))
    return K, L, qq, pp, ini.energy - fin.energy


K, L, qq, pp, om = m1_moments(40)
assert abs(pp + qq) < 1e-10
assert abs(2 * c * K / (-4 * qq - om / c * L) - 1) < 1e-8
r, w = radial_nodes(2, 1.5)
R1, R2 = 2.0, (1 - r / 2) / np.sqrt(2)
r2_element = np.sum(w * r ** 2 * R1 * R2)
dR1, dR2 = -2.0, (r / 4 - 1) / np.sqrt(2)
p2_element = np.sum(w * dR1 * dR2)
assert abs(p2_element - 8 * np.sqrt(2) / 27) < 1e-11
omega0 = 3 / 8
retardation = omega0 ** 2 * r2_element / 2
K1 = m1_moments(1)[0]
assert abs(2 * c ** 3 * K1 / (-p2_element + retardation) - 1) < 1e-3


# ---------- two-photon decay: diagonalization of the p-wave problem ----------
class TwoPhoton:
    def __init__(self, Z, beta, initial_n=2, size=30):
        x, w = roots_genlaguerre(50, 2)
        r = x / (2 * beta)
        weight = w * np.exp(x) / x ** 2 / (2 * beta)
        basis, slope = [], []
        for n in range(size):
            norm = np.sqrt(2 * beta) * np.exp(
                0.5 * (gammaln(n + 1) - gammaln(n + 5)))
            lag = eval_genlaguerre(n, 4, x)
            dlag = -eval_genlaguerre(n - 1, 5, x) if n else 0 * x
            damp = norm * np.exp(-x / 2)
            basis.append(damp * x ** 2 * lag)
            slope.append(2 * beta * damp
                         * ((2 * x - x ** 2 / 2) * lag + x ** 2 * dlag))
        basis, slope = np.array(basis), np.array(slope)
        H = 0.5 * (slope * weight) @ slope.T
        H += (basis * weight * (1 / r ** 2 - Z / r)) @ basis.T
        self.levels, vectors = np.linalg.eigh((H + H.T) / 2)
        states = vectors.T @ basis
        y = Z * r
        final = 2 * Z ** 1.5 * np.exp(-y)
        if initial_n == 2:
            initial = Z ** 1.5 / np.sqrt(2) * (1 - y / 2) * np.exp(-y / 2)
        else:
            initial = (2 * Z ** 1.5 / np.sqrt(27) * np.exp(-y / 3)
                       * (1 - 2 * y / 3 + 2 * y ** 2 / 27))
        self.to_final = states @ (weight * r ** 2 * final)
        self.to_initial = states @ (weight * r ** 2 * initial)
        if initial_n == 2:
            d_final = -Z * final
            d_initial = Z ** 2.5 / np.sqrt(2) * (y / 4 - 1) * np.exp(-y / 2)
            self.velocity = ((states @ (weight * r * d_final))
                             * (states @ (weight * r * d_initial)))
        self.E_i = -Z ** 2 / (2 * initial_n ** 2)
        self.omega0 = self.E_i + Z ** 2 / 2

    def amplitude(self, w1, product=None):
        if product is None:
            product = self.to_final * self.to_initial
        gap = self.E_i - self.levels
        w2 = self.omega0 - w1
        return np.sum(product * (1 / (gap - w1) + 1 / (gap - w2))) / 3

    def density(self, w1):
        """Rate per photon energy, divided by alpha^6."""
        w2 = self.omega0 - w1
        return 8 / (3 * np.pi) * (w1 * w2) ** 3 * self.amplitude(w1) ** 2

    def rate(self):
        x, w = np.polynomial.legendre.leggauss(60)
        energies = self.omega0 * (x + 1) / 2
        values = np.array([self.density(e) for e in energies])
        return 0.5 * self.omega0 / 2 * np.sum(w * values)


hydrogen = TwoPhoton(1, 0.7)
C = hydrogen.rate()
assert abs(TwoPhoton(1, 0.8, size=24).rate() / C - 1) < 1e-6
two_photon_power = np.log2(TwoPhoton(2, 1.5).rate() / C)
assert abs(two_photon_power - 6) < 1e-6
for fraction in (0.1, 0.3, 0.5):
    w1 = fraction * omega0
    length = hydrogen.amplitude(w1)
    velocity = hydrogen.amplitude(w1, hydrogen.velocity)
    assert abs(velocity / (-w1 * (omega0 - w1) * length) - 1) < 1e-5

# Near resonance 3s -> 2p -> 1s must factor into two one-photon rates.
cascade = TwoPhoton(1, 0.7, initial_n=3)
step = cascade.E_i - cascade.levels[0]
detuning = 1e-5
first = 4 / 3 * step ** 3 * cascade.to_initial[0] ** 2
second = p_rates[1].sum() / alpha ** 3
expected = first * second / (2 * np.pi * detuning ** 2)
assert abs(cascade.density(step + detuning) / expected - 1) < 3e-3

# ---------- two-electron spin factors ----------
rng = np.random.default_rng(4)
unit = np.eye(4)  # 1s up, 1s down, excited up, excited down


def slater(i, j):
    return (np.kron(unit[i], unit[j]) - np.kron(unit[j], unit[i])) / np.sqrt(2)


def two_body_space(one):
    return np.kron(one, unit) + np.kron(unit, one)


ground = slater(0, 1)
orbital = rng.normal(size=(2, 2))
singlet = (slater(0, 3) - slater(1, 2)) / np.sqrt(2)
spin_free = two_body_space(np.kron(orbital, np.eye(2)))
singlet_factor = (ground @ spin_free @ singlet / orbital[0, 1]) ** 2
assert abs(singlet_factor - 2) < 1e-10
general = rng.normal(size=(4, 4))
triplet_amp = ground @ two_body_space(general) @ slater(0, 2)
assert abs(abs(triplet_amp) - abs(general[1, 2])) < 1e-10

# ---------- crossover of the H-like 2s level ----------
two_coef = C * alpha ** 6
Zc = (972 * C / alpha ** 3) ** 0.25
direct = brentq(lambda Z: m1_coef * Z ** 10 - two_coef * Z ** 6, 20, 70)
assert abs(direct - Zc) < 1e-8


def crossing(trial):
    """Dirac M1 against 2E1 changed by the factor 1 + trial*(alpha Z)^2."""
    return brentq(lambda Z: dirac_m1(Z) / (
        two_coef * Z ** 6 * (1 + trial * (alpha * Z) ** 2)) - 1, 25, 60)


Zd, Zlow, Zhigh = crossing(0), crossing(-1), crossing(1)
assert Zlow < Zd < Zhigh and 35 < Zlow and Zhigh < 47

# ---------- worked numbers ----------
print(f"alpha = {alpha:.9f}; 1 a.u. of rate = {per_second:.6e} s^-1")
print(f"2E1 constant C = {C:.6e} (dimensionless)")
print("Rate coefficients, s^-1, multiplying the stated power of Z:")
channels = [
    ("H-like  2p    E1 ", e1_coef, 4),
    ("H-like  2s    2E1", two_coef, 6),
    ("H-like  2s    M1 ", m1_coef, 10),
    ("He-like 2 1P1 E1 ", singlet_factor * e1_coef, 4),
    ("He-like 2 1S0 2E1", singlet_factor * two_coef, 6),
    ("He-like 2 3P2 M2 ", m2_coef, 8),
    ("He-like 2 3S1 M1 ", m1_he_coef, 10),
]
for name, value, power in channels:
    print(f"  {name} Z^{power}: {value * per_second:.4e}")
print("Leading-order rates, s^-1, at Z=10 and Z=40 (no electron repulsion):")
for name, value, power in channels:
    low, high = [value * per_second * Z ** power for Z in (10.0, 40.0)]
    print(f"  {name}: {low:.3e}  {high:.3e}")
print("Power of Z from Dirac plane-wave rates at Z=1 and 2:")
for name, value in slopes.items():
    print(f"  {name}: {value:.5f}")
print(f"Power of Z from two-photon sums at Z=1 and 2: {two_photon_power:.6f}")
print(f"<1s|p^2|2s> at Z=1 = {p2_element:.5f} a.u.")
print(f"<1s|r^2|2s> at Z=1 = {r2_element:.5f} a.u.")
print(f"omega^2 <r^2>/2 at Z=1 = {retardation:.5f} a.u.")
print(f"2 c^3 K from Dirac functions at Z=1 = {2*c**3*K1:.5f} a.u.")
ratio40 = m1_coef * 40.0 ** 4 / two_coef
print(f"M1/2E1 for 2s at Z=40, leading order = {ratio40:.4f}")
print(f"M1 share of 2s decay at Z=40, leading order = {100*ratio40/(1+ratio40):.1f} %")
m40 = dirac_m1(40)
print(f"Dirac M1 rate at Z=40 = {m40*per_second:.4e} s^-1")
print(f"Dirac/leading M1 at Z=40 = {m40/(m1_coef*40.0**10):.4f}")
print(f"(alpha Z)^2 at Z=40 = {(40*alpha)**2:.4f}")
print(f"Crossover, leading order: Z = {Zc:.2f}")
rate_c = two_coef * Zc ** 6 * per_second
print(f"Each 2s rate there = {rate_c:.3e} s^-1")
print(f"2s lifetime there = {1e12/(2*rate_c):.2f} ps")
print(f"Crossover, Dirac M1 and leading 2E1: Z = {Zd:.2f}")
print(f"Same, 2E1 times 1-(alpha Z)^2: Z = {Zlow:.2f}")
print(f"Same, 2E1 times 1+(alpha Z)^2: Z = {Zhigh:.2f}")
print("checks complete")
```

Running it gives:

```
alpha = 0.007297353; 1 a.u. of rate = 4.134137e+16 s^-1
2E1 constant C = 1.318223e-03 (dimensionless)
Rate coefficients, s^-1, multiplying the stated power of Z:
  H-like  2p    E1  Z^4: 6.2683e+08
  H-like  2s    2E1 Z^6: 8.2294e+00
  H-like  2s    M1  Z^10: 2.4958e-06
  He-like 2 1P1 E1  Z^4: 1.2537e+09
  He-like 2 1S0 2E1 Z^6: 1.6459e+01
  He-like 2 3P2 M2  Z^8: 3.7494e-02
  He-like 2 3S1 M1  Z^10: 1.6639e-06
Leading-order rates, s^-1, at Z=10 and Z=40 (no electron repulsion):
  H-like  2p    E1 : 6.268e+12  1.605e+15
  H-like  2s    2E1: 8.229e+06  3.371e+10
  H-like  2s    M1 : 2.496e+04  2.617e+10
  He-like 2 1P1 E1 : 1.254e+13  3.209e+15
  He-like 2 1S0 2E1: 1.646e+07  6.741e+10
  He-like 2 3P2 M2 : 3.749e+06  2.457e+11
  He-like 2 3S1 M1 : 1.664e+04  1.745e+10
Power of Z from Dirac plane-wave rates at Z=1 and 2:
  E1: 3.99995
  M2: 8.00006
  M1: 10.00025
  M1 He-like: 10.00025
Power of Z from two-photon sums at Z=1 and 2: 6.000000
<1s|p^2|2s> at Z=1 = 0.41903 a.u.
<1s|r^2|2s> at Z=1 = -2.97974 a.u.
omega^2 <r^2>/2 at Z=1 = -0.20951 a.u.
2 c^3 K from Dirac functions at Z=1 = -0.62855 a.u.
M1/2E1 for 2s at Z=40, leading order = 0.7764
M1 share of 2s decay at Z=40, leading order = 43.7 %
Dirac M1 rate at Z=40 = 2.8747e+10 s^-1
Dirac/leading M1 at Z=40 = 1.0985
(alpha Z)^2 at Z=40 = 0.0852
Crossover, leading order: Z = 42.61
Each 2s rate there = 4.927e+10 s^-1
2s lifetime there = 10.15 ps
Crossover, Dirac M1 and leading 2E1: Z = 41.54
Same, 2E1 times 1-(alpha Z)^2: Z = 40.64
Same, 2E1 times 1+(alpha Z)^2: Z = 42.46
checks complete
```
